# Discrete Berry Phase: Overlap Determinants, Inverse-Square Error and Richardson Extrapolation

## Why the error starts at second order

When the states are chosen to vary smoothly with $k$, a Berry phase on a mesh is a sum of small phases, one for each link between neighbouring k-points. Traversing a link backwards replaces its overlap matrix by the Hermitian conjugate and so reverses the sign of its phase. For a fixed midpoint the link phase is therefore odd in the spacing $b$: it contains $b, b^3, b^5,\dots$ and no even power. The linear term gives the Berry phase. The cubic term, summed over $N\propto 1/b$ links, leaves an error proportional to $b^2$, hence to $1/N^2$, and the next error is proportional to $1/N^4$.

Dimensions fix the rest. A phase is a pure number and $b$ is an inverse length, so the coefficient of $b^3$ in a link phase is the cube of a length. For a single link it depends on the chosen gauge; its average over the zone does not, and belongs to the electronic states. That average sets the size of the leading error, but it can vanish for a symmetric charge distribution, so a small value does not by itself show that the mesh is fine; the overlap determinants must also stay away from zero.

## Setting and scheme

Take independent electrons in a one-dimensional crystal of period $a$, with $G=2\pi/a$, in Hartree atomic units. $J$ bands are occupied and a direct gap separates them from the empty bands at every $k$. The Bloch states obey $\psi_{n,k+G}=\psi_{nk}$ and their cell-periodic parts are $u_{nk}=e^{-ikx}\psi_{nk}$, normalised over one cell. Hence

$$u_{n,k+G}=T\,u_{nk},\qquad T=e^{-iGx}.$$

The Berry phase of the occupied bands is

$$\varphi=\oint \mathrm{Tr}A\,dk,\qquad A_{mn}=i\langle u_{mk}|\partial_k u_{nk}\rangle .$$

On the mesh $k_j=k_0+jb$, $b=G/N$, it is replaced by

$$\varphi_N=-\,\mathrm{Im}\ln\prod_{j=0}^{N-1}\det S(k_j,k_{j+1}),\qquad S_{mn}(k,k')=\langle u_{mk}|u_{nk'}\rangle ,$$

where the frame at $k_N$ is $T$ times the frame at $k_0$. Both phases are defined modulo $2\pi$.

**Gauge invariance.** A diagonalisation returns occupied states with arbitrary phases, and arbitrary mixing inside degenerate levels. Let $u_{k_j}\to u_{k_j}U_j$ with $U_j$ unitary. Then $S(k_j,k_{j+1})\to U_j^\dagger S\,U_{j+1}$, and its determinant gains $(\det U_j)^*\det U_{j+1}$. In the product each $\det U_j$ meets its own conjugate once, and $|\det U_j|^2=1$. At the end of the loop this needs $\det U_N=\det U_0$, which holds if the last frame is built from the first one. A separately diagonalised last frame leaves an arbitrary phase in the result.

**Physical meaning.** The Wannier function of one band in a smooth gauge is $w=G^{-1}\oint\psi_k\,dk$. Writing $x\,e^{ikx}=-i\partial_k e^{ikx}$ and integrating by parts, with no boundary term because $\psi_k$ is periodic in $k$,

$$x\,w=\frac1G\oint e^{ikx}\,i\partial_k u_k\,dk .$$

Cell normalisation means $\langle\psi_k|\psi_{k'}\rangle=G\,\delta(k-k')$ within one zone, so $\langle w|x|w\rangle=G^{-1}\oint i\langle u_k|\partial_k u_k\rangle dk$. Summed over bands, the Wannier centres add up to $\varphi/G=a\varphi/2\pi$. With two electrons of charge $-e$ per band, the electronic dipole per length is

$$P_{\rm el}=-\frac{2e}{a}\,\frac{a\varphi}{2\pi}=-\frac{2e\,\varphi}{2\pi}\quad(\text{modulo }2e).$$

In one dimension it has the unit of charge.

## Derivation of the error

**A suitable gauge.** Let $P(k)$ be the occupied projector and let a prime denote $d/dk$. The gap makes $P$ analytic in $k$, and $P(k+G)=TP(k)T^\dagger$. Define frames $v_n(k)$ by the transport equation $v_n'=P'v_n$, starting from an orthonormal occupied frame. Differentiating $P^2=P$ gives $P'P+PP'=P'$, hence $PP'P=0$. The solution therefore stays occupied and orthonormal, and

$$\langle v_m|v_n'\rangle=\langle v_m|PP'P|v_n\rangle=0 .$$

The frames $v(k+G)$ and $Tv(k)$ obey the same linear equation and span the same space, so $v(k+G)=Tv(k)W$ with a constant unitary $W$. The frame

$$u(k)=v(k)\,e^{-(k/G)\ln W}$$

is analytic and satisfies $u(k+G)=Tu(k)$, as required. Let $\mathrm{Tr}\ln W=iw$. Since $\langle v|v'\rangle=0$, only the derivative of the exponential contributes to the trace, so $\mathrm{Tr}\langle u|u'\rangle=-iw/G$ and $\mathrm{Tr}A=w/G$. Therefore $\varphi=w$: the Berry phase is the phase of $\det W$.

**One link.** Let $L(k,b)=\mathrm{Im}\ln\det S(k-\tfrac b2,k+\tfrac b2)$ in the gauge $u$, with the logarithm continuous from $L(k,0)=0$. The determinant of the exponential factor is $e^{-ikw/G}$, so

$$L(k,b)=-\frac{bw}{G}+L_v(k,b),$$

where $L_v$ is the same quantity for the frames $v$. From $S(k-\tfrac b2,k+\tfrac b2)^\dagger=S(k+\tfrac b2,k-\tfrac b2)$ it follows that $L_v$ is odd in $b$.

Put $h=b/2$ and expand the overlaps of $v$ about the midpoint. The linear term $\langle v_m|v_n'\rangle-\langle v_m'|v_n\rangle$ vanishes. The quadratic term is

$$h^2\left[\tfrac12\langle v_m|v_n''\rangle-\langle v_m'|v_n'\rangle+\tfrac12\langle v_m''|v_n\rangle\right]=-2h^2\langle v_m'|v_n'\rangle ,$$

because differentiating $\langle v_m|v_n'\rangle=0$ gives $\langle v_m|v_n''\rangle=-\langle v_m'|v_n'\rangle$. Its trace is real. The cubic term has the trace

$$h^3\sum_n\left[\tfrac16\big(\langle v_n|v_n'''\rangle-\text{c.c.}\big)-\tfrac12\big(\langle v_n'|v_n''\rangle-\text{c.c.}\big)\right]
= i h^3\sum_n\left[\tfrac13\mathrm{Im}\langle v_n|v_n'''\rangle-\mathrm{Im}\langle v_n'|v_n''\rangle\right].$$

One more derivative of $\langle v_n|v_n''\rangle=-\langle v_n'|v_n'\rangle$ gives

$$\langle v_n'|v_n''\rangle+\langle v_n|v_n'''\rangle=-2\,\mathrm{Re}\langle v_n'|v_n''\rangle ,$$

so $\mathrm{Im}\langle v_n|v_n'''\rangle=-\mathrm{Im}\langle v_n'|v_n''\rangle$, and the bracket equals $-\tfrac43\mathrm{Im}\langle v_n'|v_n''\rangle$. Since $\ln\det S=\mathrm{Tr}\ln S$ and $S$ has no linear term, products of lower terms first enter at $h^4$. With $h^3=b^3/8$,

$$L_v(k,b)=-\frac{b^3}{6}\,\mathrm{Im}\sum_n\langle v_n'|v_n''\rangle+O(b^5).$$

**A gauge-free coefficient.** From $P=\sum_n|v_n\rangle\langle v_n|$ and $Pv_n'=0$ one has $PP'=\sum_n|v_n\rangle\langle v_n'|$, and

$$P''=\sum_m\big(|v_m''\rangle\langle v_m|+2|v_m'\rangle\langle v_m'|+|v_m\rangle\langle v_m''|\big).$$

In $\mathrm{Tr}[PP'P'']=\sum_n\langle v_n'|P''|v_n\rangle$ the second term vanishes through $\langle v_m'|v_n\rangle=0$ and the third through $\langle v_n'|v_m\rangle=0$. What remains is $\sum_n\langle v_n'|v_n''\rangle$.

**The sum over links.** A smooth function $f(k)$ of period $G$ has Fourier components $f_m$ multiplying $e^{imak}$. On $N$ equally spaced midpoints all components cancel except those with $m$ a multiple of $N$:

$$b\sum_j f(\bar k_j)=G\sum_{l}f_{lN}\,e^{ilNa\bar k_0}.$$

The term $l=0$ is $\oint f\,dk$. For analytic $f$ the others decay exponentially with $N$. Each coefficient in the expansion of $L_v$ is such a function, since $T$ cancels in the overlaps. Summing $-L$ over the links, with $Nb=G$, gives

$$\boxed{\varphi_N=\varphi+\frac{K}{N^2}+O(N^{-4}),\qquad K=\frac{G^2}{6}\oint\mathrm{Im}\,\mathrm{Tr}[PP'P'']\,dk .}$$

**Molecular limit.** Suppose one band is built from a Wannier function $w(x)$ that does not overlap its translated copies. Then $S=\int|w|^2e^{-ibx}dx$ for every link, and

$$\ln S=-ib\,\bar x-\tfrac12b^2\sigma^2+\tfrac{i}{6}b^3\kappa_3+\dots,$$

with mean $\bar x$, variance $\sigma^2$ and third central moment $\kappa_3$ of the density. Thus $\varphi=G\bar x$ and $K=-G^3\kappa_3/6$. In this limit the leading error measures the skewness of the charge distribution.

If $w$ has weight $1-p$ at $x=0$ and $p$ at $x=d$, then $\kappa_3=d^3p(1-p)(1-2p)$. It vanishes for equal weights. In that case, however, $S=(1+e^{-ibd})/2$ is zero at $bd=\pi$, that is, at $N=2d/a$. For $d=3a/2$ the mesh $N=3$ gives no phase at all. The expansion presupposes that the determinants stay away from zero for every spacing between $0$ and $b$, not only on the mesh in use. For $d=5a/2$ and $N=3$, $S=e^{-5i\pi/6}\cos(5\pi/6)$ has modulus $0.87$, yet the spacing lies beyond the zero at $N=5$ and $\varphi_3$ is wrong by $\pi$.

## Removing the error

Write $\varphi_N=\varphi+K/N^2+D/N^4+\dots$ on a common branch. Then

$$R_N=\frac{4\varphi_{2N}-\varphi_N}{3}=\varphi+\frac{D}{3N^4}\left(\frac{4}{16}-1\right)+\dots=\varphi-\frac{D}{4N^4}+\dots$$

A second step, $Q_N=(16R_{2N}-R_N)/15$, removes the $N^{-4}$ term. The difference of two phases also estimates the remaining error of the finer one:

$$\frac{\varphi_{2N}-\varphi_N}{3}=-\frac{K}{4N^2}+\dots\approx\varphi-\varphi_{2N}.$$

```
input: N, number J of occupied bands
for j = 0 ... 2N-1:
    F[j] = J lowest eigenvectors at k0 + j*G/(2N)

function phase(stride):
    chain = F[0], F[stride], F[2*stride], ...
    append T*F[0] to chain       # do not diagonalise again
    z = 1
    for neighbours X, Y in chain:
        d = det(X^dagger Y)
        stop if |d| is close to zero
        z = z * d/|d|
    return -arg(z)

p1 = phase(2)                    # N points
p2 = phase(1)                    # 2N points
p2 = p2 - 2*pi*round((p2-p1)/(2*pi))
return (4*p2 - p1)/3, error estimate |p2-p1|/3 for p2
```

In a plane-wave basis, $T$ shifts the coefficients: component $n$ of the new frame is component $n+1$ of the old one. The vacated edge component is set to zero, so the basis must be large enough for edge components to be negligible.

## Cost and stability

With $M_b$ basis functions, a link costs of order $M_bJ^2$ operations for the overlap and $J^3$ for the determinant. Dense diagonalisation costs of order $M_b^3$ per k-point. The $N$ mesh is contained in the $2N$ mesh, so extrapolation adds $N$ determinants and no diagonalisation.

Rounding errors are hardly amplified. The absolute weights in $R_N$ add up to $5/3$. Since $Q_N=(64\varphi_{4N}-20\varphi_{2N}+\varphi_N)/45$, its weights add up to $85/45\approx1.9$. The quadratic term found above gives $|\det S|\approx\exp[-\tfrac{b^2}{2}\sum_n\langle v_n'|v_n'\rangle]$, so the modulus of the product is about $\exp[-\tfrac{G}{2N}\oint\sum_n\langle v_n'|v_n'\rangle dk]$. It approaches one as $N$ grows. On a coarse mesh a small gap can bring a single determinant close to zero, because the occupied states then change strongly between neighbouring k-points. Dividing by the modulus does not cure this, so the listing stops in that case.

An imperfectly converged eigenvector does more harm. For one band, let $u_k$ acquire a small error $\delta$ orthogonal to it. The two adjacent links change the summed argument by

$$\mathrm{Im}\big[\langle\delta|u_{k+b}\rangle+\langle u_{k-b}|\delta\rangle\big]\approx b\,\mathrm{Im}\big[\langle\delta|u'\rangle-\langle u'|\delta\rangle\big]=2b\,\mathrm{Im}\langle\delta|u'\rangle ,$$

with $u'$ in the parallel gauge. If $\delta$ varies smoothly with $k$ in a smooth gauge, this adds up over the zone to a phase error of first order in $\delta$ that tends to a constant as $N$ grows. If the errors at different k-points are independent, the first-order part falls as $N^{-1/2}$, but the overlaps $\langle\delta_k|\delta_{k+b}\rangle$ of neighbouring errors add a second-order part that grows as $N^{1/2}$. Extrapolation removes neither kind of error. Once the mesh error falls below this level, further Richardson steps are useless.

## Failure modes

**Branch errors.** Each phase comes back in an interval of length $2\pi$. If $\varphi_{2N}$ is wrong by $2\pi$ relative to $\varphi_N$, then $R_N$ is wrong by $8\pi/3$, which is $2\pi/3$ modulo $2\pi$. The `round` line repairs this when the true difference is below $\pi$ in magnitude.

**Closing gap.** If occupied and empty bands touch, $P(k)$ is no longer smooth and the derivation fails. For a small gap the states turn rapidly with $k$, and a finer mesh is needed before the expansion applies. A practical check is the ratio $(\varphi_N-\varphi_{2N})/(\varphi_{2N}-\varphi_{4N})$, which must approach 4 if $K\neq0$.

**Vanishing coefficient.** With inversion symmetry about $x=0$ (a centre at $x_0$ adds $JGx_0$ to every phase), reflection maps the occupied space at $k$ to that at $-k$. On a mesh symmetric about $k=0$ the loop is mapped onto its reverse, so $\varphi_N=-\varphi_N$ modulo $2\pi$, and $\varphi_N$ is 0 or $\pi$. There is then no $1/N^2$ error to observe.

For even $N$ and a mesh containing $k=0$, the sign follows from parities. Choose the frames at $-k$ as mirror images of those at $k$. The links of one half-zone are then the complex conjugates of those of the other, and their product is positive. The frames at $k=0$ and $G/2$ are their own mirror images up to matrices whose determinants are the products of the occupied parities there. Hence $e^{i\varphi}$ is the product of these two numbers.

## An independent reference value

Let the Hamiltonian depend on a parameter $\lambda$ with the gap open throughout. With $A_\lambda=i\sum_n\langle u_n|\partial_\lambda u_n\rangle$,

$$\partial_\lambda\mathrm{Tr}A-\partial_kA_\lambda=-2\,\mathrm{Im}\sum_n\langle\partial_\lambda u_n|\partial_ku_n\rangle .$$

The second term on the left integrates to zero over the zone, because $A_\lambda$ is periodic. On the right, the components of the derivatives inside the occupied space form two anti-Hermitian matrices. The trace of their product is real, so they drop out.

Let $H$ now denote $e^{-ikx}He^{ikx}$, the Hamiltonian acting on the $u_{nk}$, so that $\partial_kH=-i\partial_x+k$. For the empty components, differentiate $[H,P]=0$ and take the element between empty $m$ and occupied $n$. This gives $\langle m|\partial u_n\rangle=\langle m|\partial H|n\rangle/(E_n-E_m)$ for either parameter. Therefore

$$\frac{d\varphi}{d\lambda}=-2\,\mathrm{Im}\oint dk\sum_{n\,\rm occ}\sum_{m\,\rm empty}\frac{\langle n|\partial_\lambda H|m\rangle\langle m|\partial_kH|n\rangle}{(E_n-E_m)^2}.$$

No overlap between different k-points appears. Starting from an inversion-symmetric crystal, whose phase is known from parities, the integral yields $\varphi$ on a definite branch.

## Worked example

The model potential, with round parameters, is

$$V(x)=A\cos Gx+B\cos2Gx+\lambda C\sin2Gx,$$

with $a=6$ bohr and $A,B,C=-0.6,\,0.3,\,0.4$ hartree. Two bands are doubly occupied. Electron interaction and the ionic contribution to the polarisation are left out.

At $\lambda=0$ the parity products are $-1$ at both $k=0$ and $G/2$, so $e^{i\varphi}=(-1)(-1)=1$ and $\varphi=0$. Along the sampled path to $\lambda=1$ the direct gap stays above 0.45 hartree, and the phase grows to the reference value $\varphi=0.6278192771$ rad.

Eight and sixteen points give $\varphi_8=0.6284415135$ and $\varphi_{16}=0.6279754410$ rad. One extrapolation gives

$$R_8=\frac{4(0.6279754410)-0.6284415135}{3}=0.6278200835\ \text{rad}.$$

The error relative to the reference falls from $1.56\times10^{-4}$ rad for $\varphi_{16}$ to $8.1\times10^{-7}$ rad. Without the reference, the estimate $(\varphi_{16}-\varphi_8)/3=-1.554\times10^{-4}$ rad comes within about half a per cent of the true $\varphi-\varphi_{16}=-1.562\times10^{-4}$ rad.

The coefficient computed from projector derivatives is $K=0.04003$ rad. It predicts an error of $0.04003/16^2=1.564\times10^{-4}$ rad at $N=16$, as found. The scaled error $N^2(\varphi_N-\varphi)$ rises from 0.03907 at $N=4$ to 0.04003 at $N=64$, so the next coefficient $D$ is negative. This agrees with the positive errors of $R_N$, whose leading term is $-D/4N^4$. The observed orders are 2.00 before extrapolation and 3.99 after one step.

To reach the accuracy of $R_8$, the plain formula needs $N\approx\sqrt{0.04003/(8.064\times10^{-7})}\approx223$ points instead of 16. Shifting the mesh by half a spacing changes $\varphi_8$ by about $10^{-8}$ rad, far less than its $1/N^2$ error. This supports the claim that the midpoint sums themselves are not the source of that error.

A displacement of the crystal by $x_0$ multiplies each state overlap by $e^{-ibx_0}$ and adds $JGx_0$ to every $\varphi_N$. For $x_0=1.200053$ bohr the phases at $N=8$ and $16$ are returned as $-3.14136$ and $+3.14136$ rad. Combining them directly gives an error of 2.0944 rad, which is $2\pi/3$. Branch repair restores the previous $8.1\times10^{-7}$ rad.

The polarisation change from $\lambda=0$ to $1$ is

$$\Delta P_{\rm el}=-\frac{2(0.62782)}{2\pi}\,e=-0.1998\,e=-3.202\times10^{-20}\ \text{C}.$$

The positive phase change means that the displacements of the two Wannier centres add up to $6(0.62782)/2\pi\approx0.60$ bohr towards positive $x$. Since the electrons are negative, the polarisation points the other way. The complete mesh sequence is in the numerical output.

## Computed values

```
Period a = 6.0 bohr, G = 1.047198 1/bohr
A, B, C = -0.6, 0.3, 0.4 hartree
Occupied bands = 2, plane waves = 29
Smallest direct gap at lam=1 on 64 k-points = 0.5224 hartree
Smallest direct gap along the path = 0.4564 hartree
Occupied parity products at k=0, G/2: -1, -1
Phase at lam=0 from parities = 0.000000 rad
Largest deviation at lam=0, N=5 and 8 = 0.0e+00 rad
Adiabatic phase change = 0.6278192771 rad
Reference phase at lam=1 = 0.6278192771 rad
Smallest |det S| at N=4 = 0.9228
N, phi_N (rad), error (rad), N^2 error (rad)
  4 0.6302612321 2.4420e-03 0.039071
  8 0.6284415135 6.2224e-04 0.039823
 16 0.6279754410 1.5616e-04 0.039978
 32 0.6278583565 3.9079e-05 0.040017
 64 0.6278290493 9.7723e-06 0.040027
First Richardson: N,2N, value (rad), error (rad)
  4,  8 0.6278349406 1.566e-05
  8, 16 0.6278200835 8.064e-07
 16, 32 0.6278193283 5.123e-08
 32, 64 0.6278192803 3.217e-09
Second Richardson: N,2N,4N, value (rad), error (rad)
  4,  8, 16 0.6278190930 -1.8e-07
  8, 16, 32 0.6278192780 8.9e-10
 16, 32, 64 0.6278192771 1.6e-11
Observed order, plain, N=32 to 64 = 1.9996
Observed order, first Richardson, last two = 3.9932
K from projector derivatives = 0.040030 rad
K from the discrete phases = 0.040030 rad
Estimate of phi - phi_16 from N=8,16 = -1.5536e-04 rad
Phase change under random gauges, N=16 = 4.4e-16 rad
Change with last frame wrong by 0.7 rad = -0.7000 rad
Change for half-spacing mesh offset, N=8 = 1.1e-08 rad
Change for half-spacing mesh offset, N=16 = 6.7e-15 rad
Change for half-spacing mesh offset, N=32 = 0.0e+00 rad
Crystal displacement for branch test = 1.200053 bohr
Principal phases N=8, 16 = -3.141360, 3.141360 rad
Richardson error without branch repair = 2.094396 rad
Richardson error with branch repair = 8.064e-07 rad
Polarisation change, reference = -0.19984108 e
Polarisation change, Richardson 8,16 = -0.19984134 e
Polarisation change = -3.201807e-20 C
Plain N needed to match Richardson 8,16 = 223
```
